# Faber-Ziman weights for neutron diffraction from silica

## Problem

A neutron diffraction experiment on fused silica gives one total structure factor $S(Q)$, while the structure is described by three partial ones: Si-Si, Si-O and O-O. The coherent scattering lengths are $b_{\rm Si}=4.149$ fm and $b_{\rm O}=5.803$ fm, and the composition is SiO$_2$.

(a) Derive the weights $w_{ij}$ in

$$S(Q)=w_{\rm SiSi}S_{\rm SiSi}(Q)+w_{\rm SiO}S_{\rm SiO}(Q)+w_{\rm OO}S_{\rm OO}(Q),$$

with the Faber-Ziman normalisation, in which the weights add to one.

(b) Evaluate them for silica.

(c) Find the areas of the first Si-O, O-O and Si-Si shells in the total radial distribution of a tetrahedral network, and explain why their ratios differ from the ratios of the weights.

The scattering is taken as single, coherent and static. Static means that the intensity is that of snapshots of the atomic positions, with the energy exchanged between neutron and sample neglected. Each $b$ is a real number independent of $Q$, already averaged over isotopes and nuclear spins. The incoherent scattering left over from that average is supposed to have been subtracted.

## Hints

**Hint 1.** Write the intensity as a double sum over atoms. The terms in which an atom is paired with itself contain no structure, so set them aside first.

**Hint 2.** In a double sum, a silicon atom and an oxygen atom meet twice, once in each order. Decide whether your Si-O weight includes both.

**Hint 3.** Two averages appear: the mean square $\langle b^2\rangle$ and the square of the mean $\langle b\rangle^2$. Ask which of them makes the weights add to one.

**Hint 4.** For the shell areas, count pairs. The number of neighbours must enter, and a weight by itself does not contain it.

## Solution

### Separating the self terms

Let the sample contain $N$ atoms at positions $\mathbf r_a$, with scattering lengths $b_a$. The waves scattered by the atoms add in amplitude, so the coherent intensity per atom and per unit solid angle is

$$I(\mathbf Q)=\frac1N\left|\sum_a b_a e^{i\mathbf Q\cdot\mathbf r_a}\right|^2
=\frac1N\sum_{a,b}b_ab_b\,e^{i\mathbf Q\cdot(\mathbf r_a-\mathbf r_b)} .$$

The terms with $a=b$ have a phase factor of one. With atomic fractions $c_{\rm Si}=1/3$ and $c_{\rm O}=2/3$ they give

$$\frac1N\sum_a b_a^2=c_{\rm Si}b_{\rm Si}^2+c_{\rm O}b_{\rm O}^2\equiv\langle b^2\rangle .$$

This part does not depend on where the atoms are. All structural information is in the terms with $a\neq b$.

### Grouping the pairs by species

For species $i$ and $j$, define the Faber-Ziman partial structure factor by

$$S_{ij}(\mathbf Q)-1=\frac{1}{Nc_ic_j}\sum_{a\in i}\;\sum_{b\in j,\;b\ne a}\cos[\mathbf Q\cdot(\mathbf r_a-\mathbf r_b)] .$$

The forward direction $\mathbf Q=0$ is excluded, because there the sum counts all pairs in the sample and reflects its size instead of its structure. The prefactor $1/(c_ic_j)$ removes the trivial effect of composition: the number of $i$-$j$ pairs in a sample grows as $c_ic_j$.

The cosine may replace the exponential for the following reason. When $i=j$, the double sum contains both $(a,b)$ and $(b,a)$, and the imaginary parts of the two terms cancel. When $i\ne j$, the sum over Si-O pairs and the sum over O-Si pairs are complex conjugates, so together they give twice the cosine sum. The cosine is even, hence $S_{\rm SiO}=S_{\rm OSi}$.

Within one group of pairs the product $b_ib_j$ is constant and can be taken out of the sum. Therefore

$$I-\langle b^2\rangle=c_{\rm Si}^2b_{\rm Si}^2(S_{\rm SiSi}-1)+2c_{\rm Si}c_{\rm O}b_{\rm Si}b_{\rm O}(S_{\rm SiO}-1)+c_{\rm O}^2b_{\rm O}^2(S_{\rm OO}-1).$$

The factor 2 is the number of orderings of an unlike pair.

### Normalising

The three coefficients add to a perfect square:

$$c_{\rm Si}^2b_{\rm Si}^2+2c_{\rm Si}c_{\rm O}b_{\rm Si}b_{\rm O}+c_{\rm O}^2b_{\rm O}^2=(c_{\rm Si}b_{\rm Si}+c_{\rm O}b_{\rm O})^2=\langle b\rangle^2 .$$

To make the weights add to one, the total structure factor must thus be defined with $\langle b\rangle^2$ in the denominator:

$$S(\mathbf Q)-1=\frac{I(\mathbf Q)-\langle b^2\rangle}{\langle b\rangle^2}.$$

Insert the grouped intensity. The right side becomes $\sum w_{ij}(S_{ij}-1)$, summed over the three distinct pairs, with

$$w_{\rm SiSi}=\frac{c_{\rm Si}^2b_{\rm Si}^2}{\langle b\rangle^2},\qquad
w_{\rm SiO}=\frac{2c_{\rm Si}c_{\rm O}b_{\rm Si}b_{\rm O}}{\langle b\rangle^2},\qquad
w_{\rm OO}=\frac{c_{\rm O}^2b_{\rm O}^2}{\langle b\rangle^2}.$$

Since $\sum w_{ij}=1$, the $-1$ on the left cancels the sum of the $-w_{ij}$ on the right, and the relation asked for in (a) remains.

Nothing in this derivation used the arrangement of the atoms. Quartz, cristobalite and silica glass of the same composition share the same weights. So do a cold and a hot sample: averaging over thermal snapshots changes the $S_{ij}$, but the coefficients are constants and pass through the average.

### Reducing the formula to one number

Define the amplitude fraction of a species as its share of the mean scattering length, $f_i=c_ib_i/\langle b\rangle$. Multiplying numerator and denominator by 3 removes the atomic fractions:

$$f_{\rm Si}=\frac{b_{\rm Si}}{b_{\rm Si}+2b_{\rm O}},\qquad f_{\rm O}=\frac{2b_{\rm O}}{b_{\rm Si}+2b_{\rm O}}=1-f_{\rm Si}.$$

The weights are the three terms in the expansion of $(f_{\rm Si}+f_{\rm O})^2=1$:

$$w_{\rm SiSi}=f_{\rm Si}^2,\qquad w_{\rm SiO}=2f_{\rm Si}f_{\rm O},\qquad w_{\rm OO}=f_{\rm O}^2 .$$

Three limits show how they behave.

- If the two scattering lengths were equal, then $f_i=c_i$ and the weights would be $1/9$, $4/9$ and $4/9$, set by composition alone.
- If $b_{\rm Si}$ vanished, only the O-O term would survive.
- If the two lengths had opposite signs, $w_{\rm SiO}$ would be negative and at least one like-pair weight would exceed one, although the sum would still be one. When $\langle b\rangle=0$ the normalisation fails, and one must work with $I-\langle b^2\rangle$ itself.

### Numbers for silica

The scattering amplitude of one formula unit is

$$b_{\rm Si}+2b_{\rm O}=4.149+2(5.803)=15.755\ {\rm fm},$$

so $\langle b\rangle=15.755/3=5.2517$ fm. The amplitude fractions are

$$f_{\rm Si}=\frac{4.149}{15.755}=0.26334,\qquad f_{\rm O}=\frac{11.606}{15.755}=0.73666 .$$

Squaring and multiplying gives

$$w_{\rm SiSi}=(0.26334)^2=0.06935,$$

$$w_{\rm SiO}=2(0.26334)(0.73666)=0.3880,$$

$$w_{\rm OO}=(0.73666)^2=0.5427 .$$

To two decimals the answer to (b) is **0.07 for Si-Si, 0.39 for Si-O and 0.54 for O-O**.

Oxygen pairs dominate for two reasons that act together: there are twice as many oxygen atoms, and each scatters with a larger amplitude. With equal lengths the O-O weight would be $4/9\approx0.44$; the difference in $b$ raises it to 0.54 and lowers the Si-Si weight from 0.11 to 0.07.

The absolute scale is set by

$$\langle b\rangle^2=27.580\ {\rm fm}^2=0.2758\ {\rm barn/sr}$$

per atom. A change of 0.1 in $S_{\rm OO}$ at some $Q$ therefore changes $S$ by 0.054 and the intensity by $0.054\times0.2758\approx0.015$ barn/sr per atom. The same change in $S_{\rm SiSi}$ moves $S$ by only 0.007. A neutron measurement on silica is a weak test of the silicon-silicon correlations.

### A check that does not use the weight formula

Take a periodic SiO$_2$ network of 192 atoms and displace every atom at random, with a standard deviation of 0.03 nm along each axis. At 250 nonzero wave vectors allowed by the periodic box, compute the total intensity from the amplitude sum and the three partials from their pair sums. Then ask which three constants best reproduce $S-1$ as a combination of the $S_{ij}-1$. Least squares returns 0.06935, 0.38799 and 0.54266, which agree with the formula to about $10^{-15}$. This tests the factor 2 and the normalisation together, since an error in either would give different constants.

### Two normalisation errors

Suppose the factor 2 is dropped. The Si-O weight becomes 0.194 and the sum falls to 0.806. Half the Si-O weight is legitimate if the sum runs over Si-O and O-Si separately; it is wrong if Si-O is listed once.

Suppose instead that $\langle b^2\rangle$ is used in the denominator. Here $\langle b^2\rangle=28.188$ fm$^2$, and the weights add to $27.580/28.188=0.978$. The difference between the two averages follows from $1-c_{\rm Si}=c_{\rm O}$ and $1-c_{\rm O}=c_{\rm Si}$:

$$\begin{aligned}
\langle b^2\rangle-\langle b\rangle^2&=c_{\rm Si}(1-c_{\rm Si})b_{\rm Si}^2+c_{\rm O}(1-c_{\rm O})b_{\rm O}^2-2c_{\rm Si}c_{\rm O}b_{\rm Si}b_{\rm O}\\
&=c_{\rm Si}c_{\rm O}(b_{\rm O}-b_{\rm Si})^2 .
\end{aligned}$$

For silica this is $\tfrac29(1.654)^2=0.608$ fm$^2$. It is the variance of the scattering length and vanishes when the two species scatter alike.

The second error is harder to see in data. The ratio $I/\langle b^2\rangle$ also tends to one at large $Q$, where the interference between different atoms is washed out by the spread of their distances. The high-$Q$ level therefore does not reveal which normalisation was used. The oscillations do: they are smaller by the factor 0.978 than those of the Faber-Ziman $S(Q)$.

### From weights to shell areas

For part (c), define the total radial distribution so that its integral over a range of distances is

$$A=\frac{1}{N\langle b\rangle^2}\sum_{a\ne b}b_ab_b ,$$

where the sum covers all ordered pairs whose separation lies in that range. Let each atom of species $i$ have $n_{ij}$ neighbours of species $j$ in the shell.

For a like pair there are $Nc_in_{ii}$ ordered pairs, so

$$A_{ii}=\frac{c_in_{ii}b_i^2}{\langle b\rangle^2}=\frac{w_{ii}n_{ii}}{c_i}.$$

For an unlike pair there are $Nc_in_{ij}$ pairs starting from $i$ and the same number starting from $j$, because they are the same bonds seen from the other end. Hence

$$A_{ij}=\frac{2c_in_{ij}b_ib_j}{\langle b\rangle^2}=\frac{w_{ij}n_{ij}}{c_j}.$$

Both cases have the form $w_{ij}n_{ij}/c_j$, with $w_{ij}$ containing both orderings.

In a network of corner-sharing SiO$_4$ tetrahedra, each silicon has 4 oxygen neighbours. Each of these leads to one further silicon, so $n_{\rm SiSi}=4$. Each oxygen belongs to two tetrahedra and meets 3 other oxygens in each, so $n_{\rm OO}=6$. The areas are

$$A_{\rm SiO}=\frac{0.38799\times4}{2/3}=2.33,$$

$$A_{\rm OO}=\frac{0.54266\times6}{2/3}=4.88,$$

$$A_{\rm SiSi}=\frac{0.06935\times4}{1/3}=0.83 .$$

A direct sum of $b_ab_b$ over all pairs at each shell distance in the undisplaced 192-atom network gives the same three areas.

The O-O to Si-Si ratio is 7.8 for the weights but 5.9 for the areas. A weight multiplies an entire partial function, including its flat part at large distance. An area also depends on how many neighbours sit in one shell and on how common the neighbouring species is. For this reason a coordination number follows from a measured area as $n_{ij}=A_{ij}c_j/w_{ij}$, and an error in the weight passes directly into it. With the factor 2 missing, the Si-O area of 2.33 would be read as eight neighbours instead of four.

### How far the numbers hold for real silica

In silica glass the three shells lie at roughly 0.16 nm (Si-O), 0.26 nm (O-O) and 0.31 nm (Si-Si). The last two are broadened and can overlap, so their areas are harder to separate than in the ideal network. The Si-Si shell is also crowded from above, because bent Si-O-Si bonds bring oxygens of neighbouring tetrahedra close. In quartz such O-O pairs lie at 0.33 and 0.34 nm with areas 0.81 and 1.63, against 0.83 for the Si-Si shell at 0.31 nm. The weights themselves are more robust. Changing each scattering length by up to 0.0005 fm, half a unit in its last digit, moves no weight by more than $6\times10^{-5}$. The measurement uncertainties of the lengths are larger, roughly 0.001 fm for silicon and 0.004 fm for oxygen, and move the weights by up to $3\times10^{-4}$. Hydroxyl at 1000 ppm by weight, a rough value for a wet synthetic glass, shifts the three main weights by at most 0.0012 and adds pairs involving hydrogen with a total weight of $-0.0017$, for a rough $b_{\rm H}=-3.7$ fm. Two decimals therefore survive as a description of such a glass, though the third may not.

The assumption that $b$ is independent of $Q$ is good to a few parts in a thousand. The size of the nucleus plays no part in this limit. For a nucleus treated as a uniform sphere of radius $R$, the amplitude falls by the relative amount $(QR)^2/10$ at small $QR$. With $R\approx3.6$ fm for silicon and $Q=500$ nm$^{-1}$ this is $3\times10^{-7}$. The larger effect is the neutron-electron interaction, which adds $-b_eZ[1-f(Q)]$ to $b$. Here $b_e\approx-1.3\times10^{-3}$ fm, $Z$ is the atomic number, and $f(Q)$ is the atomic form factor normalised to one at $Q=0$. At large $Q$ this raises $b_{\rm Si}$ by about 0.4% and $b_{\rm O}$ by about 0.2%, and it moves the weights by up to $7\times10^{-4}$, which leaves two decimals intact.

The static assumption is the weaker one. A neutron of wavelength 0.05 nm has an energy of 327 meV. A free oxygen atom that takes up $Q=100$ nm$^{-1}$ recoils with 13 meV, or 4% of that energy. This ratio indicates the scale of the energy transfer; it is not the error in $S(Q)$. Inelastic scattering distorts the measured intensity and has to be corrected before the partials are interpreted, but it does not alter the weights defined here.

## Variation 1: an oxygen-deficient film

*How do the weights change for SiO$_{1.9}$?*

For composition SiO$_x$ the amplitude of a formula unit is $b_{\rm Si}+xb_{\rm O}$, and the earlier argument gives

$$f_{\rm Si}=\frac{b_{\rm Si}}{b_{\rm Si}+xb_{\rm O}},\qquad f_{\rm O}=\frac{xb_{\rm O}}{b_{\rm Si}+xb_{\rm O}} .$$

With $x=1.9$ the denominator is $4.149+11.026=15.175$ fm, so $f_{\rm Si}=0.2734$ and $f_{\rm O}=0.7266$. The weights become

$$w_{\rm SiSi}=0.075,\qquad w_{\rm SiO}=0.397,\qquad w_{\rm OO}=0.528 .$$

The O-O weight drops by 0.015, which is 2.7% of its value in SiO$_2$. The other two rise by 0.005 and 0.009, which together make up the loss apart from rounding. This shift is more than ten times the largest one caused by the hydroxyl content considered above.

The deficit is an assumed value, chosen large to show the trend; a good thermal gate oxide is much closer to SiO$_2$ away from its interface. To obtain shell areas for such a film one would also need new coordination numbers, because removing oxygen breaks the ideal network.

## Variation 2: X-rays instead of neutrons

*What are the weights for X-rays in the limit $Q\to0$, and do the two experiments together determine all three partials?*

X-rays scatter from electrons. In the forward limit, and away from absorption edges, the amplitude of a neutral atom is proportional to its number of electrons, so $b_{\rm Si}$ and $b_{\rm O}$ are replaced by 14 and 8. Then

$$f_{\rm Si}=\frac{14}{14+2\times8}=\frac{14}{30},\qquad f_{\rm O}=\frac{16}{30},$$

and the weights are

$$w_{\rm SiSi}=0.218,\qquad w_{\rm SiO}=0.498,\qquad w_{\rm OO}=0.284 .$$

Compared with neutrons, the Si-Si weight is about three times larger and the O-O weight about half as large. The reason is the order of the amplitudes: silicon is the stronger scatterer for X-rays and the weaker one for neutrons. At finite $Q$ the electron cloud has a size comparable with $1/Q$, the atomic amplitudes fall at different rates, and the X-ray weights depend on $Q$. They still add to one at each $Q$ if the normalisation uses the amplitudes at that $Q$.

The two experiments give two linear equations at each $Q$ for three unknown partials. They restrict the structure much more than either does alone, but they do not fix it. A third independent set of weights is needed, or else a structural model that supplies the missing information. In principle a sample with a different isotopic composition provides such a set, but in silica the contrast is too small for this to work well. Even with pure silicon-29, for which $b\approx4.7$ fm, and the forward-limit X-ray weights above, independent errors of 0.01 in the three totals would grow to an error of about 1 in $S_{\rm SiSi}$.

## Computed results

```
b_Si = 4.149 fm, b_O = 5.803 fm
c_Si = 0.3333, c_O = 0.6667
b_Si + 2 b_O = 15.755 fm
mean <b> = 5.2517 fm
<b>^2 = 27.580 fm^2 = 0.2758 barn/sr
<b^2> = 28.188 fm^2
<b^2> - <b>^2 = 0.608 fm^2
amplitude fraction f_Si = 0.26334
amplitude fraction f_O = 0.73666
weight Si-Si: formula 0.06935, from least squares 0.06935
weight Si-O: formula 0.38799, from least squares 0.38799
weight O-O: formula 0.54266, from least squares 0.54266
sum of weights = 1.00000
largest least-squares difference = 1.1e-15
atoms in test network = 192, wave vectors = 250
Si-O weight without factor 2 = 0.19399
sum without factor 2 = 0.80601
sum if divided by <b^2> = 0.97843
shell Si-Si: n = 4, area 0.8322, direct count 0.8322
shell Si-O: n = 4, area 2.3279, direct count 2.3279
shell O-O: n = 6, area 4.8839, direct count 4.8839
X-ray forward-limit weight Si-Si = 0.2178
X-ray forward-limit weight Si-O = 0.4978
X-ray forward-limit weight O-O = 0.2844
largest shift from rounding b by 0.0005 fm = 5.9e-05
OH content = 1000 ppm by weight (rough)
b_H = -3.7 fm (rough)
H atomic fraction = 1.18e-03
largest shift of main weights from OH = 1.2e-03
total weight of pairs with H = -1.66e-03
SiO1.9 weight Si-Si = 0.0748, shift +0.0054
SiO1.9 weight Si-O = 0.3973, shift +0.0093
SiO1.9 weight O-O = 0.5279, shift -0.0147
nuclear radius of Si = 3.64 fm (rough)
relative drop of b at Q = 500 1/nm: 3.3e-07
neutron energy at 0.05 nm = 327 meV
free O recoil at Q = 100 1/nm = 13.1 meV
recoil / neutron energy = 0.040
```
